# Binding of the D⁻ and A⁺ centre: effective Rydberg and mass from a photoionisation edge

## Model and statement

A D⁻ centre is a donor that holds two electrons. The model of D⁻ in Si:P used here has one isotropic parabolic band of mass $m^*$, a static relative permittivity $\varepsilon$, a fixed point charge $+e$, and two electrons in a spin singlet. Its units are

$$\mathrm{Ry}^*=\frac{m^*}{m_e}\frac{\mathrm{Ry}}{\varepsilon^2},\qquad a^*=\varepsilon\,\frac{m_e}{m^*}\,a_0 ,$$

where $\mathrm{Ry}$ and $a_0$ are the hydrogen Rydberg energy (infinite nuclear mass) and the Bohr radius. With lengths in $a^*$ and energies in $\mathrm{Ry}^*$,

$$H=-\nabla_1^2-\nabla_2^2-\frac{2}{r_1}-\frac{2}{r_2}+\frac{2}{r_{12}} .$$

Two holes at a charge $-e$ obey the same $H$ if the valence band is isotropic, parabolic and single. The statements on binding then hold for A⁺ with the hole mass.

The neutral centre has the ground-state energy $-1$. The binding energy of the extra carrier is therefore $E_A=\beta\,\mathrm{Ry}^*$ with $\beta=-1-E_0$, where $E_0$ is the lowest eigenvalue of $H$.

1. **Binding.** One common exponent gives the upper bound $E_0\le$ −0.9453, which doesn't decide the question. A symmetrised function with two exponents gives $E_0\le$ −1.0266, which proves $\beta>0$.
2. **Coefficient.** A correlated basis gives $\beta\ge\beta_{64}=$ 0.0555.
3. **Inversion.** If $E_A$ is read from a photoionisation edge and $\varepsilon$ is known, then, with $\beta_{64}$ used for $\beta$,

$$\mathrm{Ry}^*=\frac{E_A}{\beta},\qquad \frac{m^*}{m_e}=\frac{\varepsilon^2E_A}{\beta\,\mathrm{Ry}},\qquad a^*=\frac{a_0\,\beta\,\mathrm{Ry}}{\varepsilon E_A}.$$

## Readings

The following readings were made for this exercise and rounded as data are. The signal $S$ is in arbitrary units and is proportional to the photoionisation cross-section $\sigma$ of D⁻. Photon energies $x=h\nu$ count as free of error. The signals have independent errors of standard deviation 0.4.

| $x$ (meV) | $S$ |
|---|---|
| 2.20 | 19.7 |
| 2.40 | 29.2 |
| 2.60 | 37.3 |
| 2.80 | 41.8 |
| 3.00 | 45.9 |
| 3.20 | 48.0 |

The permittivity is the compiled value $\varepsilon=$ 11.7 (Ioffe Institute, 300 K), taken as the constant of the model. Its standard error is assumed to be 0.1, independent of the signal errors.

## Inferred parameters

For an outer electron in a zero-range bound state, the edge obeys

$$y\equiv x^2S^{2/3}=C\,(x-E_A).$$

A weighted straight line through the points $(x_i,y_i)$ thus cuts the axis at $E_A$. With

$$\sigma_i=\frac{2x_i^2\,\delta S}{3S_i^{1/3}},\quad w_i=\sigma_i^{-2},\quad W=\sum_i w_i,\quad \bar x=\frac{\sum_i w_ix_i}{W},\quad \bar y=\frac{\sum_i w_iy_i}{W},$$

$$Q=\sum_i w_i(x_i-\bar x)^2,\qquad C=\frac1Q\sum_i w_i(x_i-\bar x)(y_i-\bar y),\qquad E_A=\bar x-\frac{\bar y}{C},$$

the readings give:

| Parameter | Value | Standard error |
|---|---|---|
| $E_A$ (meV) | 1.850 | 0.0058 |
| $\mathrm{Ry}^*$ (meV) | 33.3 | 0.10 |
| $m^*/m_e$ | 0.335 | 0.0058 |
| $a^*$ (nm) | 1.85 | 0.017 |

The sum of squared residuals, $\chi^2=\sum_i w_i[y_i-C(x_i-E_A)]^2$, is 2.99. This lies below four, its expectation for six points and two fitted parameters. The mass and radius are parameters of the isotropic model.

## Proof of binding

By the HVZ theorem, the continuous spectrum of $H$ starts at the energy of the neutral centre plus a free electron at rest, which is $-1$. A normalisable trial function with mean energy below $-1$ therefore proves a bound state.

**One exponent.** For $\psi=e^{-a(r_1+r_2)}$ the kinetic energy is $2a^2$, the attraction $-4a$ and the repulsion $5a/4$. The sum $2a^2-11a/4$ is least at $a=$ 0.6875, where it equals −0.9453. This exceeds $-1$, and an upper bound above the threshold excludes nothing.

**Two exponents.** Take

$$\psi=e^{-ar_1-br_2}+e^{-br_1-ar_2}.$$

The normalised orbitals $u_a\propto e^{-ar}$ and $u_b\propto e^{-br}$ have the squared overlap

$$\Sigma=\frac{64a^3b^3}{(a+b)^6}.$$

The operator $-\nabla^2-2/r$ has the diagonal elements $a^2-2a$ and $b^2-2b$. Its off-diagonal element is $\sqrt\Sigma\,(ab-a-b)$, because $\langle u_a|1/r|u_b\rangle=\sqrt\Sigma\,(a+b)/2$.

The direct integral of $1/r_{12}$ follows from the potential $[1-(1+br)e^{-2br}]/r$ of the density $u_b^2$:

$$J=4a^3\int_0^\infty r\,e^{-2ar}\left[1-(1+br)e^{-2br}\right]dr=\frac{ab(a^2+3ab+b^2)}{(a+b)^3}.$$

The product $u_au_b$ is $\sqrt\Sigma$ times the density of a normalised exponential orbital of exponent $(a+b)/2$. The exchange integral is therefore $K=5\Sigma(a+b)/16$. Collecting the terms gives

$$E(a,b)=\frac{a^2-2a+b^2-2b+2\Sigma(ab-a-b)+2(J+K)}{1+\Sigma}.$$

The assumed trial exponents $a=$ 1.04 and $b=$ 0.28 give $E=$ −1.0266. This lies below $-1$, so the extra carrier is bound. ∎

## The coefficient $\beta$

Let $s=r_1+r_2$, $t=r_1-r_2$ and $u=r_{12}$. After integration over orientations, the volume element is proportional to $r_1r_2r_{12}\,dr_1dr_2dr_{12}$, hence to $u(s^2-t^2)\,ds\,dt\,du$. For functions even in $t$ the domain may be taken as $0\le t\le u\le s$. The angles between the gradients of $s$, $t$ and $u$ follow from the law of cosines, and

$$E=\frac{2(T+V)}{N},\qquad N=\int u(s^2-t^2)\psi^2,\qquad V=\int(s^2-t^2-4su)\psi^2,$$

$$T=\int\left[u(s^2-t^2)(\psi_s^2+\psi_t^2+\psi_u^2)+2s(u^2-t^2)\psi_s\psi_u+2t(s^2-u^2)\psi_t\psi_u\right].$$

Subscripts on $\psi$ denote derivatives. The basis functions are

$$\chi_{lmn}=\frac{e^{-s}s^lt^{2m}u^n}{(l+2m+n+2)!}.$$

Replacing all distances by $k$ times themselves in the trial function turns $T+V$ into $k^2T+kV$ at fixed $N$. Each matrix element is a sum of integrals

$$\int_0^\infty\! ds\int_0^s\! du\int_0^u\! dt\;e^{-2s}s^pt^qu^v=\frac{(p+q+v+2)!}{(q+1)(q+v+2)\,2^{\,p+q+v+3}} .$$

The lowest root $\lambda$ of $(k^2\mathbf T+k\mathbf V)\mathbf c=\lambda\mathbf N\mathbf c$ gives the bound $E_0\le2\lambda$. At the assumed scale $k=$ 0.65:

| Powers $l,m,n$ | Functions | $-1-2\lambda$ |
|---|---|---|
| zero to two | 27 | 0.05534 |
| zero to three | 64 | 0.05549 |

The step from the smaller to the larger basis changes the result by less than one per cent. Since $\beta\ge\beta_{64}$, using $\beta_{64}$ at given $E_A$ and $\varepsilon$ yields upper bounds to the model's $\mathrm{Ry}^*$ and $m^*$, and a lower bound to its $a^*$.

## Proof of the edge law

Let the inner electron stay in its orbital while the outer one leaves the zero-range bound state $\phi\propto e^{-\kappa r}/r$, where $E_A=\tfrac12\hbar^2\kappa^2/m^*$. In the dipole approximation the final state is a p wave of wave number $k_f$, which a zero-range potential leaves free. The radial matrix element is

$$\int_0^\infty r^2 j_1(k_fr)\,e^{-\kappa r}dr=\frac{2k_f}{(k_f^2+\kappa^2)^2}.$$

At constant refractive index, Fermi's golden rule gives a cross-section proportional to the photon energy, the squared matrix element and the density of final states, which is proportional to $k_f$. Energy conservation reads $x=\tfrac12\hbar^2(k_f^2+\kappa^2)/m^*$, so

$$\sigma\propto\frac{k_f^3}{(k_f^2+\kappa^2)^3}\propto\frac{(x-E_A)^{3/2}}{x^3}.$$

Raising this to the power $2/3$ and multiplying by $x^2$ gives the straight line. ∎

## How the errors carry through

To first order, $\delta y_i=\tfrac23y_i\,\delta S_i/S_i$, which gives the $\sigma_i$ above. The weights are held fixed at their values from the readings. Then $\bar y$ has variance $1/W$ and $C$ has variance $1/Q$. Their covariance is

$$\frac{1}{WQ}\sum_i w_i(x_i-\bar x)=0 .$$

From $E_A=\bar x-\bar y/C$ it follows that $\delta E_A=-\delta\bar y/C+\bar y\,\delta C/C^2$. With $\bar y/C=\bar x-E_A$,

$$\Delta E_A=\frac1C\sqrt{\frac1W+\frac{(\bar x-E_A)^2}{Q}} .$$

The second term under the root is the cost of extrapolating from the mean photon energy down to the edge.

At fixed $\beta$, the logarithms of the inversion formulas give

$$\frac{\Delta\mathrm{Ry}^*}{\mathrm{Ry}^*}=\frac{\Delta E_A}{E_A},\qquad
\frac{\Delta m^*}{m^*}=\sqrt{\left(\frac{\Delta E_A}{E_A}\right)^2+\left(\frac{2\Delta\varepsilon}{\varepsilon}\right)^2},$$

$$\frac{\Delta a^*}{a^*}=\sqrt{\left(\frac{\Delta E_A}{E_A}\right)^2+\left(\frac{\Delta\varepsilon}{\varepsilon}\right)^2}.$$

The edge contributes 0.31 % to the error of the mass and the permittivity 1.7 %. With the assumed $\Delta\varepsilon$, the permittivity thus limits the inferred mass, while $\mathrm{Ry}^*$ doesn't depend on it.